Hard-wall stochastic heating and the effective collision frequency

1. Statement and conventions

In a capacitively coupled discharge the edge of each sheath reflects electrons back into the plasma while it oscillates. In the hard-wall model the edge is a rigid, perfectly reflecting plane with velocity u(t) = u₀ cos ωt. The result to be derived is the time-averaged power that one such wall gives to the electrons, per unit area,

S = ½ m n v̄ u₀².

Here m is the electron mass, n the electron density and v̄ the mean speed of the electrons in three dimensions. When two such walls bound a plasma of length d that carries a current density of amplitude J, the dissipated power is that of a plasma without wall heating whose collision frequency is

ν_eff = ν_m + 2v̄/d,

where ν_m is the frequency of momentum-transfer collisions with the gas. The wall term is therefore the larger one when ν_m d < 2v̄.

The coordinate normal to the wall points from the plasma to the wall. The symbol v denotes the velocity component along it, so an approaching electron has v > 0 in the frame of the laboratory, and u > 0 means that the wall recedes from the plasma. Temperatures T are in energy units. Angle brackets denote averages over one period of the wall motion unless another average is named. The elementary charge is e > 0.

The electrons form two Maxwellian groups j = 1, 2 with densities n_j and temperatures T_j, where n₁ + n₂ = n. The distribution of the normal component is

f(v) = Σ_j n_j (m/2πT_j)^(1/2) exp(−mv²/2T_j), with ∫ f dv = n.

The mean speed is the density-weighted mean

v̄ = Σ_j (n_j/n) v̄_j, with v̄_j = (8T_j/πm)^(1/2).

The one-way flux on a plane at rest is

Γ = ∫₀^∞ v f dv = Σ_j n_j (T_j/2πm)^(1/2) = n v̄/4.

Both derivations use the following premises.

(a) Electrons arrive at the wall with the stationary distribution f. Their velocities have no oscillating mean, and they carry no memory of earlier encounters with either wall.

(b) The wall is slow: u₀ is much smaller than (T_j/m)^(1/2) for both groups.

(c) The density n is uniform between the walls, the current in the plasma is carried by electrons, and ν_m does not depend on electron speed.

2. First derivation: energy gained in single encounters

Energy per encounter. In the frame of the wall an electron arrives with v − u and leaves with −(v − u). In the laboratory frame its velocity therefore changes from v to −v + 2u. Its kinetic energy changes by

ΔE = ½m[(2u − v)² − v²] = 2mu(u − v).

An electron gains energy from an advancing wall, for which u < 0, and a fast electron loses energy to a receding one.

Rate of encounters. Electrons in the interval dv reach the moving wall at the rate (v − u) f(v) dv per unit area, provided that v > u. The instantaneous power given to the electrons is the integral of the energy change times this rate,

P(t) = ∫_u^∞ 2mu(u − v)(v − u) f dv = −2mu G(u),

G(u) = ∫_u^∞ (v − u)² f(v) dv.

Expansion in the wall velocity. The integrand of G vanishes at the lower limit, so differentiation with respect to u gives

G′(u) = −2 ∫_u^∞ (v − u) f dv,
G″(u) = 2 ∫_u^∞ f dv,
G‴(u) = −2f(u).

At u = 0 these are −2Γ, n and −2f(0). Hence

G(u) = G(0) − 2Γu + ½nu² − ⅓f(0)u³ + …

Average over the period. The odd averages ⟨u⟩ and ⟨u³⟩ vanish, while ⟨u²⟩ = u₀²/2 and ⟨u⁴⟩ = 3u₀⁴/8. The power becomes

S = ⟨P⟩ = 4mΓ⟨u²⟩ + ⅔m f(0)⟨u⁴⟩ + … = 2mΓu₀² + ¼m f(0)u₀⁴ + …

With Γ = nv̄/4 the leading term is

S = ½ m n v̄ u₀².

The next term, within the rate used here, is smaller than the leading one by the factor f(0)u₀²/(8Γ). For a single Maxwellian this factor is mu₀²/(8T), which is small by premise (b).

The leading term has two equal parts. If the encounter rate were v f instead of (v − u) f, the average of 2mu(u − v)v would give mΓu₀². The remaining piece of the rate, −u f, multiplies −2muv in the energy change and gives another 2mu²v, whose average contributes mΓu₀² again. The second part expresses that encounters are more frequent while the wall advances, which is when they add energy.

Relation of wall speed to current. The reflected electrons leave with 2u − v, and reflection preserves the speed relative to the wall, so each incident velocity interval has a reflected interval of equal density. The particle flux in the laboratory frame just in front of the wall is thus

∫_u^∞ [v + (2u − v)] f dv = 2u ∫_u^∞ f dv = nu + terms of order u².

The incident electrons have no mean oscillation, and the reflected ones have an added velocity 2u, which together make the mean velocity u. To first order the amplitude of the electron current density at the wall is enu₀, so that

u₀ = J/(en).

Power lost by collisions in the plasma. The same current density flows through the plasma, where the electrons have the drift velocity u of the same amplitude. Their equation of motion in the field E is

m du/dt = −eE − mν_m u.

The power per unit volume given by the field is

−enuE = nu(m du/dt + mν_m u).

The first term on the right is the time derivative of ½mnu² and averages to zero. The second gives ½mnν_m u₀². Over the length d the ohmic power per unit area is

S_ohm = ½ m n ν_m d u₀².

Total power. Each of the two walls adds S, and by premise (a) the two contributions are independent of the relative phase of the walls. Hence

S_tot = S_ohm + S + S = ½ m n d u₀² (ν_m + 2v̄/d).

Inserting u₀ = J/(en) gives

S_tot = ½ (m d/(e²n)) J² ν_eff, with ν_eff = ν_m + 2v̄/d.

Without wall heating the same expression holds with ν_m in place of ν_eff, which proves the stated equivalence. The ratio of the power from both walls to S_ohm equals 2v̄/(ν_m d), and it exceeds one when ν_m d < 2v̄. At equality ν_eff = 2ν_m.

3. Second derivation: friction from the impulses on a resting wall

This route computes neither the energy change at a moving wall nor the rate of encounters with it. It finds the friction on a slow wall from the random impulses that the wall receives at rest, together with equipartition. The power and the collision frequency then follow from forces.

A freely moving piston. Consider first one Maxwellian group, with density n_j and temperature T_j, in contact with a piston of area A and mass M ≫ m. A constant load balances the mean pressure, and a weak spring of stiffness K keeps the displacement X of the piston bounded. The piston velocity is V. To first order in V the mean force of the electrons, beyond the static pressure, is −γ_j A V, with a friction coefficient γ_j per unit area that is still unknown. With R(t) as the random part of the force,

M dV/dt = −γ_j A V − K X + R(t).

Strength of the random force. An electron with normal velocity v delivers the impulse 2mv to the heavy piston. Such electrons arrive independently at the rate A v f_j dv, where f_j is the distribution of group j. For independent arrivals the variance of the total impulse in a time τ is the rate times the mean square of a single impulse, which makes it A B_j τ with

B_j = ∫₀^∞ (2mv)² v f_j dv = 4m² ∫₀^∞ v³ f_j dv.

For a Maxwellian the last integral equals 2(T_j/m)Γ_j, where Γ_j = n_j v̄_j/4. Therefore

B_j = 8mT_jΓ_j.

Balance in equilibrium. In this paragraph angle brackets denote the equilibrium average. The random impulses raise the mean square velocity at the rate A B_j/M², and friction lowers it:

d⟨V²⟩/dt = −(2γ_j A/M)⟨V²⟩ − 2⟨XV⟩K/M + A B_j/M².

In the stationary state the left side is zero. The spring term is zero as well, because ⟨XV⟩ = ½ d⟨X²⟩/dt = 0. The equipartition theorem gives M⟨V²⟩ = T_j for a piston in equilibrium with the group. Solving for the friction coefficient,

γ_j = B_j/(2T_j) = 4mΓ_j = m n_j v̄_j.

The mass of the piston, its area and the stiffness have dropped out.

From the piston to the driven wall. By premise (a) the impulses are instantaneous and the arriving electrons carry no memory, so the mean force at an instant depends on the wall velocity at that instant. The coefficient found for the free piston thus applies to the wall moving as u₀ cos ωt, whatever the value of ω. Electrons of the two groups strike the wall independently and their mean forces add. The total coefficient is

γ = Σ_j γ_j = m Σ_j n_j v̄_j = m n v̄.

No equilibrium between the two groups is needed, since each coefficient belongs to one group at its own temperature.

Power. The electrons act on the wall with the force −γu per unit area beyond the static pressure, and the wall acts on them with γu. The work of the static pressure averages to zero because ⟨u⟩ = 0. The mean power is

S = γ⟨u²⟩ = ½ m n v̄ u₀².

Effective collision frequency from forces. Let the electron column between the walls carry the current. With uniform density and a uniform current density both of its ends move with the same velocity u, where u₀ = J/(en) follows from the conservation of electrons in a column of fixed density. Per unit area, three forces in phase with u are needed to sustain the motion:

mnν_m d u against collisions in the column,
γu at the first wall,
γu at the second wall.

The sign at the second wall is the same, because reversing the axis reverses both force and velocity. The sum is

F = mnd(ν_m + 2v̄/d)u = mnd ν_eff u.

The voltage amplitude V_R in phase with the current is fixed by the equality of electrical and mechanical power. If F₀ is the amplitude of F, then V_R J = F₀u₀, and with J = enu₀

V_R = F₀/(en) = (m d ν_eff/e²n) J.

The plasma with its two walls has the resistance m d ν_eff/(e²n) for unit area. A column with collisions alone has the same expression with ν_m. This is the second proof of ν_eff = ν_m + 2v̄/d, and the comparison of the two terms again gives ν_m d < 2v̄ as the condition for the wall term to be the larger.

4. What each route assumes

The first route assumes specular reflection in the frame of the moving wall and one encounter for each arriving electron. It does not use the Maxwellian form: an isotropic distribution with finite v̄ has Γ = nv̄/4, and the leading term then needs no further property of f beyond finite moments and smoothness at small v. The route also supplies the term of order u₀⁴ that belongs to its encounter rate.

The second route assumes that the electrons are a sum of independent Maxwellian groups, since equipartition enters through T_j. It assumes a force linear in the wall velocity, and so it gives the term of order u₀² and no higher one. It replaces the kinematics of the moving wall by the statistics of impulses on a wall at rest.

Both routes share premises (a) to (c). Premise (a) carries particular weight in the formula for ν_eff. The electrons in the plasma have the drift velocity u, whereas those arriving at the wall are taken to have none. The loss of the drift before arrival is a premise and has not been derived.

Its influence can be calculated. Let the arriving electrons retain a fraction s of the drift, so that their distribution is f(v − su). With the new variable v − su the integral in the first route becomes G((1 − s)u), and

P(t) = −2mu G((1 − s)u).

The average to second order is

S(s) = (1 − s) ½ m n v̄ u₀².

The second route agrees, because friction acts on the velocity of the wall relative to the arriving gas, which is (1 − s)u. The effective collision frequency becomes

ν_eff(s) = ν_m + 2(1 − s)v̄/d.

For s = 0 this is the hard-wall result. For s = 1 the function G is evaluated at zero, P(t) is proportional to u(t), and the mean wall heating vanishes. The condition ν_m d < 2v̄ thus belongs to s = 0.

The equivalence concerns dissipation at a given current. For the plasma without wall heating, the equation of motion gives the complex resistivity m(ν_m + iω)/(e²n) for fields varying as exp(iωt). Its real part does not contain ω, and neither does S at fixed J. Replacing ν_m by ν_eff in this real part reproduces the total power.

5. A model methane discharge

Take CH₄ at 5 Pa, driven at 27.12 MHz, with electron groups at 0.7 eV and 4 eV. The remaining parameters are assumed, and the results are those of the model. The gas temperature is 300 K, the hot group holds 10 % of the electrons, the density is n = 10¹⁶ m⁻³, the current density amplitude is J = 50 A/m², and the plasma length is d = 3 cm. The rate coefficient for momentum transfer is k_m = 10⁻¹³ m³/s, the same for all electron speeds.

The two groups enter as follows.

Group | Share of density (%) | Mean speed (km/s) | Share of S (%)
Cold | 90.0 | 560 | 79.0
Hot | 10 | 1340 | 21.0

Each share of S is n_j v̄_j/(n v̄), so the hot group contributes more than its share of the density. The mean speed of all electrons is v̄ = 638 km/s. A single Maxwellian with the same mean energy would have the temperature 1.03 eV and the mean speed 679 km/s. This value is larger because the square root is a concave function of temperature, and using it would overestimate S by the same factor.

The wall speed is u₀ = J/(en) = 31.2 km/s, which is less than a tenth of the thermal speed (T₁/m)^(1/2) of the cold group. The wall moves with the displacement amplitude u₀/ω = 0.183 mm. The correction factor f(0)u₀²/(8Γ) from the first route is 8.2 × 10⁻⁴.

The ideal gas law gives the collision frequency ν_m = k_m p/(k_B T_g) = 1.21 × 10⁸ s⁻¹, where k_B is the Boltzmann constant and T_g the gas temperature. The wall term is 2v̄/d = 4.25 × 10⁷ s⁻¹, and the sum is ν_eff = 1.63 × 10⁸ s⁻¹. One wall supplies S = 2.83 W/m², the two together 5.66 W/m², and collisions in the plasma 16.1 W/m².

In this model ν_m d is larger than 2v̄, so ohmic heating exceeds wall heating. With the other parameters fixed, the two are equal at the pressure

p* = 2v̄ k_B T_g/(k_m d) = 1.76 Pa,

and wall heating is the larger below it. At the original pressure the equality would require a plasma length of 2v̄/ν_m = 1.06 cm.